# Kraut's valence-band offset formula for the Si/SiO2 interface

## Second half: the junction, its potential and its corrections

The electron-energy convention is retained: $V=E_v^{\rm Si}-E_v^{\rm ox}$ is the valence offset, $D=E_v-E_c$ is a bulk core-to-valence separation, and the superscript $i$ marks core levels measured in the junction. Kraut's formula, derived for flat potentials and unchanged bulk separations, is

$$
V=D_{\rm Si}-D_{\rm ox}+E_c^{{\rm Si},i}-E_c^{{\rm ox},i}.
$$

In the model, A replaces silicon and B replaces the oxide. Their separations are $D_A=100.6050$ eV and $D_B=98.6051$ eV, and their valence edges would differ by 6.0000 eV if no potential step formed. Each atomic plane has a core, a p-like and an s-like orbital.

Even before the layers are joined, their ends carry weak dipoles. Hopping across the interface then mixes occupied states of each layer with empty states of the other. Through both effects, the electron number on plane $j$ differs from its neutral value by $\delta n_j$. Let $a$ be the plane spacing and $S$ the area per atom. The plane carries the charge per area $-e\,\delta n_j/S$, so the electric field jumps across it by $-e\,\delta n_j/(\varepsilon_0S)$. Since $U=-e\phi$, the slope of $U$ is $e$ times the field. Multiplying the jump in slope by $a$ gives

$$
U_{j+1}-2U_j+U_{j-1}=-K\,\delta n_j,\qquad
K=\frac{e^2a}{\varepsilon_0S}.
$$

An excess of electrons raises $U$ on its plane above the mean of the two neighbouring planes, as repulsion requires. Here $K=18.095$ eV. The potential changes the orbitals, which change $\delta n_j$, and the two are iterated to self-consistency. This is a mean-field calculation in which levels are orbital energies. It tests the transfer of electrostatic shifts and leaves core-hole relaxation aside. The layers form a closed ring with two mirror-related interfaces, so that each has a flat plateau in its middle.

The potential energy on plateau B comes out 0.7297 eV above that on plateau A. Its sign shows which way the electrons have moved. Treat the excess as a continuous density $\delta n(z)$ per plane, with $z$ running from A to B, so that $U''=-(K/a^2)\,\delta n$. Between two plateaus, where $U'=0$, integration by parts gives

$$
U_B-U_A=\int U'\,dz=-\int zU''\,dz=\frac{K}{a^2}\int z\,\delta n\,dz .
$$

A positive step therefore means a net displacement of electrons toward B. It raises the valence edge of B and lowers the offset.

The core levels on the plateaus are −100.3707 eV in A and −103.6411 eV in B. Their difference is 3.2704 eV, and Kraut's formula yields

$$
V=100.6050-98.6051+3.2704=5.2703\ {\rm eV}.
$$

The valence edges can be found independently from the valence states of the whole junction. For these parameters the highest valence states of B have energies below the valence band of A, and those of A lie in the gap of B. Each set is confined to its own layer. In a flat layer of effective width $L$, the $m$th state below the edge has wave number $k_m=m\pi/L$. The band is parabolic near its maximum, so $E_m=E_v-Cm^2$ to leading order, with a constant $C>0$. The two highest states then give

$$
\frac{4E_1-E_2}{3}
=\frac{4E_v-4C-E_v+4C}{3}=E_v .
$$

This reading uses no core energy. It gives edges at 0.2341 eV in A and −5.0360 eV in B, hence an offset of 5.2701 eV. The two determinations differ by 0.17 meV. A fourth-order term $+\beta m^4$ in $E_m$ would change the extrapolated edge by $(4\beta-16\beta)/3=-4\beta$. The extrapolation is therefore accurate only while such terms are small.

Halving the hopping across the interface provides a second test. The potential step falls to 0.2315 eV, and the core difference becomes 3.7686 eV. The separations remain as they were, so

$$
V=100.6050-98.6051+3.7686=5.7685\ {\rm eV}.
$$

The confined valence states give 5.7684 eV. Both methods find that the offset has increased by 0.4982 eV, which is also the decrease of the potential step, $0.7297-0.2315$ eV. In this model the offset thus depends on the interface bonding and not on the two bulk materials alone. How much it changes depends on how strongly the layers screen the displaced charge. The model layers, B in particular, are much less polarizable than silicon and SiO2, so the 0.5 eV found here is not an estimate for a real junction. With the stronger bonds, the conduction edge of B lies $8.40-1.40-5.27=1.73$ eV above that of A.

The plateaus matter. If the core levels are read on the two planes adjacent to the interface, the inferred offset in the strongly bonded junction is too high by 0.0808 eV relative to the plateau result. The potential on these planes deviates from the plateau values by an amount that accounts for 0.0810 eV. In this model the core levels follow the local potential closely, but that potential still varies within the interface region. In a real Si/SiO2 junction the adjacent atoms may also have a different chemical state. Silicon atoms with one, two or three oxygen neighbours produce suboxide peaks, whose core-to-valence separation need not be that of SiO2. These peaks have to be separated from both the silicon and the oxide peak in the fit.

The effect of any changed separation can be traced in general. Suppose that the actual separations in the junction are $D_{\rm Si}+\delta D_{\rm Si}$ and $D_{\rm ox}+\delta D_{\rm ox}$, because of strain, composition or another cause. The true offset is then

$$
V=D_{\rm Si}+\delta D_{\rm Si}-D_{\rm ox}-\delta D_{\rm ox}
+E_c^{{\rm Si},i}-E_c^{{\rm ox},i}.
$$

The apparent offset $V_{\rm app}$ is computed with the bulk values, so

$$
V_{\rm app}-V=\delta D_{\rm ox}-\delta D_{\rm Si}.
$$

Equal changes cancel, but nothing in the method makes them equal.

A second condition concerns potentials that vary over many atomic planes. Doping, interface charge and charge in the oxide produce fields, and photoemission averages over the depth from which electrons escape. The offset is now defined by extrapolating the smooth potential on each side to the interface. Let $s\ge0$ be the distance from the interface into the layer considered. To first order, the electron potential energy changes by $F_{\rm Si}s$ in silicon and by $F_{\rm ox}s$ in the oxide, both slopes being counted away from the interface.

The oxide film has thickness $t$. An electron emitted at $s$ crosses the remaining oxide thickness $t-s$, and its chance of escaping without energy loss is proportional to $e^{-(t-s)/\lambda_{\rm ox}}$. Here $\lambda_{\rm ox}$ is the attenuation length projected on the surface normal. The common factor $e^{-t/\lambda_{\rm ox}}$ cancels from the mean distance:

$$
\langle s\rangle=
\frac{\int_0^t s\,e^{s/\lambda_{\rm ox}}\,ds}
{\int_0^t e^{s/\lambda_{\rm ox}}\,ds}.
$$

Integration by parts turns the numerator into $\lambda_{\rm ox}te^{t/\lambda_{\rm ox}}-\lambda_{\rm ox}^2(e^{t/\lambda_{\rm ox}}-1)$. The denominator is $\lambda_{\rm ox}(e^{t/\lambda_{\rm ox}}-1)$. Their ratio is

$$
\langle s\rangle=\frac{t}{1-e^{-t/\lambda_{\rm ox}}}-\lambda_{\rm ox}.
$$

For $t\ll\lambda_{\rm ox}$ it tends to $t/2$, because all depths contribute equally. For $t\gg\lambda_{\rm ox}$ it tends to $t-\lambda_{\rm ox}$, because the signal then comes from near the outer surface. In the thick silicon substrate the weight is $e^{-s/\lambda_{\rm Si}}$. The overlying oxide attenuates all these electrons by the same factor, and the mean distance is

$$
\frac{\int_0^\infty s\,e^{-s/\lambda_{\rm Si}}\,ds}
{\int_0^\infty e^{-s/\lambda_{\rm Si}}\,ds}=\lambda_{\rm Si}.
$$

A core peak from one depth has some line shape centred on the local core level. Adding the contributions of all depths gives a peak whose centroid is the weighted mean of the local centres. The silicon centroid is therefore displaced by $F_{\rm Si}\lambda_{\rm Si}$ and the oxide centroid by $F_{\rm ox}\langle s\rangle$, relative to their values at the interface. Inserting both into Kraut's formula gives

$$
V_{\rm app}-V=F_{\rm Si}\lambda_{\rm Si}-F_{\rm ox}\langle s\rangle .
$$

This holds for centroids and linear potentials. The maximum of a peak made asymmetric by the field can move by a different amount, and a curved potential requires its own depth average.

As an example, take $t=5.0$ nm, $\lambda_A=3.0$ nm, $\lambda_B=4.0$ nm, $F_A=0.010$ eV/nm and $F_B=0.050$ eV/nm. The mean distance in the film is

$$
\langle s\rangle=\frac{5.0}{1-e^{-5.0/4.0}}-4.0=3.008\ {\rm nm},
$$

and the error of the offset is

$$
0.010\times3.0-0.050\times3.008=-0.120\ {\rm eV}.
$$

Core spectra summed numerically over depth, with centres taken from the strongly bonded junction, give the same error. They lower the apparent offset from 5.270 to 5.150 eV.

The two slopes are linked by the charge at the interface. With $z$ pointing from silicon into oxide, the electric field is $F_{\rm ox}/e$ in the oxide and $-F_{\rm Si}/e$ in silicon. For a free charge $\sigma_f$ per area at the interface, Gauss's law gives

$$
\varepsilon_0\left(\varepsilon_{\rm ox}F_{\rm ox}
+\varepsilon_{\rm Si}F_{\rm Si}\right)=e\sigma_f ,
$$

where $\varepsilon_{\rm ox}$ and $\varepsilon_{\rm Si}$ are the static relative permittivities. Two positive slopes, as in the example, require positive interface charge: the electron energy rises on leaving it. Without such charge the slopes have opposite signs, and the two terms in the offset error add in magnitude.

Differential charging belongs to the same class of errors. If the probed oxide is displaced by $\delta U_{\rm ox}$ relative to the oxide potential at the interface, while silicon stays fixed, then $V_{\rm app}-V=-\delta U_{\rm ox}$. Positive charging lowers electron energies, so $\delta U_{\rm ox}<0$ and the apparent offset is too large. The cancellation found for a uniformly charged bulk sample does not extend to this case.

The remaining condition concerns the final state. Let $R_{\rm Si}$ and $R_{\rm ox}$ be the extra relaxation energies of core holes in the junction, relative to the bulk samples. Extra relaxation lowers the ionization energy and raises the measured electron level by the same amount. Kraut's formula then gives

$$
V_{\rm app}-V=R_{\rm Si}-R_{\rm ox}.
$$

The oxide term can be estimated from continuum electrostatics. Place a hole of charge $+e$ in a thick oxide at distance $s$ from silicon, and neglect the outer surface. The permittivities are now those for the fast electronic response. At lateral distance $\varrho$ on the interface, the field of the hole, screened by the oxide, has the normal component

$$
\mathcal E_0=-\frac{es}{4\pi\varepsilon_0\varepsilon_{\rm ox}
(\varrho^2+s^2)^{3/2}},
$$

counted positive toward the oxide. The polarization charge $\sigma$ per area induced on the interface adds $+\sigma/2\varepsilon_0$ on the oxide side and $-\sigma/2\varepsilon_0$ on the silicon side. Continuity of the normal displacement requires

$$
\varepsilon_{\rm Si}\left(\mathcal E_0-\frac{\sigma}{2\varepsilon_0}\right)
=\varepsilon_{\rm ox}\left(\mathcal E_0+\frac{\sigma}{2\varepsilon_0}\right).
$$

Collecting the terms in $\sigma$ gives

$$
\frac{\sigma}{2\varepsilon_0}=\kappa\,\mathcal E_0,\qquad
\kappa=\frac{\varepsilon_{\rm Si}-\varepsilon_{\rm ox}}
{\varepsilon_{\rm Si}+\varepsilon_{\rm ox}} .
$$

The potential of this charge at the hole is the sum over rings of area $2\pi\varrho\,d\varrho$:

$$
\phi_{\rm ind}=\int_0^\infty
\frac{\sigma\,2\pi\varrho\,d\varrho}{4\pi\varepsilon_0\sqrt{\varrho^2+s^2}}
=-\frac{\kappa es}{4\pi\varepsilon_0\varepsilon_{\rm ox}}
\int_0^\infty\frac{\varrho\,d\varrho}{(\varrho^2+s^2)^2}.
$$

The last integral is $1/(2s^2)$. Since the induced potential grows in proportion to the hole charge, the energy is half the product of charge and final potential. The relaxation energy is the amount by which the energy falls:

$$
R_{\rm ox}=-\frac{e\phi_{\rm ind}}{2}
=\frac{e^2}{16\pi\varepsilon_0\varepsilon_{\rm ox}s}\,
\frac{\varepsilon_{\rm Si}-\varepsilon_{\rm ox}}
{\varepsilon_{\rm Si}+\varepsilon_{\rm ox}} .
$$

It is positive for $\varepsilon_{\rm Si}>\varepsilon_{\rm ox}$, vanishes for equal permittivities and falls as $1/s$. With test values of 12 for A and 4 for B and $s=1.0$ nm, it is 0.045 eV, and direct numerical integration of the induced charge agrees. Applied by itself to the model offset, this shift would reduce 5.270 eV to 5.225 eV. For real SiO2 the value 4 is close to the static permittivity. The electronic one is about 2, and with it the formula gives 0.13 eV at the same distance. The divergence at $s\to0$ marks the failure of the continuum picture at atomic distances. In a thin film the vacuum surface must also be included. Taken alone, its contribution has the opposite sign, since vacuum is less polarizable than the oxide. The bulk oxide sample has such a surface too, but it enters only through $D_{\rm ox}$, and there the surface acts on the valence hole as well as on the core hole. It offsets the surface term of the film only to the extent that it shifts the core hole more than the valence hole. If both shift alike, $D_{\rm ox}$ is unchanged and the whole vacuum term of the film enters $R_{\rm ox}$. The relaxation in a thin film is also not the sum of two one-interface results, because the charges induced on the two faces act on each other.

A measured core difference can therefore be turned into a band offset when the peaks come from regions that keep the bulk core-to-valence separations, and when the shifts due to band bending, differential charging and relaxation are either negligible or corrected. The model values are collected in the numerical output that follows.

## Calculated quantities

```
plane charging energy K = 18.095 eV
bulk gap A = 1.4000 eV
bulk gap B = 8.4000 eV
bulk A: valence edge = 0.6000 eV, core = -100.0050 eV
bulk B: rigid charging shift = 3.0 eV
bulk B, shifted: valence edge = -2.4000 eV, core = -101.0051 eV
separation D_A = 100.6050 eV
separation D_B = 98.6051 eV
edge difference without interface step = 6.0000 eV
full bonds: potential step U_B-U_A = 0.7297 eV
full bonds: core A = -100.3707 eV, core B = -103.6411 eV
full bonds: core difference A-B = 3.2704 eV
full bonds: direct edge A = 0.2341 eV, B = -5.0360 eV
full bonds: offset from Kraut formula = 5.2703 eV
full bonds: offset from valence states = 5.2701 eV
full bonds: Kraut minus direct = 0.174 meV
half bonds: potential step U_B-U_A = 0.2315 eV
half bonds: core A = -100.1202 eV, core B = -103.8888 eV
half bonds: core difference A-B = 3.7686 eV
half bonds: direct edge A = 0.4846 eV, B = -5.2838 eV
half bonds: offset from Kraut formula = 5.7685 eV
half bonds: offset from valence states = 5.7684 eV
half bonds: Kraut minus direct = 0.174 meV
offset change on weakening bonds, Kraut = 0.4982 eV
offset change on weakening bonds, direct = 0.4982 eV
error from adjacent-plane core levels = 0.0808 eV
local potential deviation there = 0.0810 eV
film thickness = 5.0 nm
attenuation lengths A, B = 3.0, 4.0 nm
potential slopes A, B = 0.010, 0.050 eV/nm
mean emission distance in film = 3.0078 nm
apparent offset with band bending = 5.1499 eV
offset error from spectra = -0.1204 eV
offset error from formula = -0.1204 eV
relative permittivities A, B = 12.0, 4.0
core-hole distance from interface = 1.0 nm
extra relaxation, charge integral = 0.04500 eV
extra relaxation, image formula = 0.04500 eV
apparent offset with this relaxation = 5.2253 eV
```
